Why Two-Level Telegraph Noise Hides Irreversible Defect Cycles from Two-Time Tests

Before fitting a hidden-state model to random telegraph noise from an oxide defect, one must decide whether to impose detailed balance on its rates. Imposing it removes parameters, but it is wrong if the defect is driven round a cycle. An apparent way to decide is to compare a correlation with its time-reversed partner:

D(t) = ⟨I(0)² I(t)⟩ − ⟨I(0) I(t)²⟩.

Detailed balance gives D = 0. For a stationary current with two levels, however, so does every other dynamics, and the measured zero cannot settle the question.

**Why the difference vanishes**

Let I take the values a and b. Each value satisfies (I − a)(I − b) = 0, so

I² = (a + b) I − ab.

Insert this at time 0 in the first correlation and at time t in the second:

⟨I(0)² I(t)⟩ = (a + b)⟨I(0) I(t)⟩ − ab⟨I(t)⟩,
⟨I(0) I(t)²⟩ = (a + b)⟨I(0) I(t)⟩ − ab⟨I(0)⟩.

The first terms are equal, and subtraction leaves

D(t) = ab [⟨I(0)⟩ − ⟨I(t)⟩].

Stationarity makes the two means equal, hence D = 0. The hidden motion was never specified.

Changing the powers does not help. Let P(a,b) be the probability of a at time 0 and b at time t. The probability of a is P(a,a) + P(a,b) when read at time 0, and P(a,a) + P(b,a) when read at time t. Stationarity equates them, so P(a,b) = P(b,a). The whole two-time distribution is symmetric, and every two-time reversal test gives zero.

The same holds for a sum of independent two-level traps. For each trap, the pair of values at times 0 and t has the same distribution as the swapped pair. Independence extends this to all traps together, and therefore to their total current.

**A defect that does cycle**

Take a model defect in a small SiO₂ transistor at 300 K, where kT = 0.02585 eV. It has neutral states 1 and 1′ and positive states 2′ and 2. The drain current is 1000 nA when the defect is neutral and 1020 nA when it is positive. A fast mode connects 1 with 2′, and a slow mode connects 1′ with 2.

The defect emits electrons to the gate, whose Fermi level lies 1 eV below that of the channel, and captures electrons from the channel. Emission and capture rates are 400 and 600 s⁻¹ in the fast mode, 40 and 60 s⁻¹ in the slow mode. Measured from the channel Fermi level, ionization costs 0.60 eV in the fast mode and 0.40 eV in the slow one. Each of these electron transfers is downhill by at least 0.40 eV, so its reverse is suppressed by at least exp(−0.40/0.02585), which is below 10⁻⁶.

State 1′ lies 0.10 eV above 1. State 2 then lies at 0.40 + 0.10 = 0.50 eV, which is 0.10 eV below 2′. The relaxations 2′→2 and 1′→1 run at 50 and 40 s⁻¹. By local detailed balance each reverse rate is the forward rate times exp(−0.10/0.02585), giving 1.05 and 0.84 s⁻¹.

The stationary occupations of 1, 1′, 2′ and 2 are 0.2950, 0.2259, 0.1820 and 0.2971. The net flow from 1 to 2′ is

J = 0.2950 × 400 − 0.1820 × 600 ≈ 8.8 s⁻¹,

and it continues through 2 and 1′ back to 1. In equilibrium J would be zero. Nevertheless, at a lag of 1 ms both cubic correlations equal 1029256912.25 nA³, and both joint probabilities, low then high and high then low, equal 0.084599.

Most of the dissipation lies elsewhere. The defect passes 127 electrons per second to the gate, each losing 1 eV, which produces 127.03 × 1/0.02585 ≈ 4914 k_B/s of entropy. The driving force visible in the sequence of states, in units of kT, is the logarithm of the product of the forward rates round the cycle divided by the product of the backward rates, each rate summed over both reservoirs. Here the ratio of emission to capture is the same in both modes and cancels, so only the two relaxations contribute: 2 × 0.10/0.02585 = 7.74. This gives 8.79 × 7.74 ≈ 68 k_B/s, the heat released in the two relaxations and all the entropy production that the sequence of states can show. A turn that emits to the gate and captures from the channel also carries an electron through 1 eV, so with the reservoirs counted it dissipates 1/0.02585 = 38.7 kT, and the net circulation accounts for 8.79 × 38.7 ≈ 340 k_B/s. The rest comes from emission and capture within one mode. The current level records the charge state, not the reservoir from which an electron came.

**Three times with unequal gaps**

A test that can respond is

T(t₁,t₂) = ⟨I(0) I(t₁) I(t₁+t₂)⟩ − ⟨I(0) I(t₂) I(t₁+t₂)⟩.

Time reversal exchanges the two gaps, so detailed balance gives T = 0. Equal gaps give zero trivially.

Write I = a + Δx, with a the neutral level, Δ the step, and x = 1 in the positive states and 0 otherwise. Terms with fewer than three factors of x contain single averages or the sum of pair correlations at t₁, t₂ and t₁+t₂. They are unchanged by exchanging the gaps, so T is Δ³ times the same expression in x.

Let G be the matrix of rates, with rows summing to zero, π the row of occupations, X the projector on the positive states and 1 a column of ones. Then

⟨x(0) x(t₁) x(t₁+t₂)⟩ = π X exp(Gt₁) X exp(Gt₂) X 1 = Σ c_mn t₁^m t₂^n/(m! n!),
c_mn = π X G^m X G^n X 1.

Since X² = X, c_m0 = c_0m, and these terms cancel in T. So does the c₁₁ term. The lowest survivor is

T/Δ³ ≈ (c₁₂ − c₂₁) t₁t₂(t₂ − t₁)/2.

Let S be the block of G within the positive states. Two steps that start and end there either stay inside or make one neutral excursion: X G² X = S² + K. An excursion returns to its starting state, so K is diagonal, with entries K_f and K_s equal to emission rate times capture rate in each mode. The S³ terms cancel:

c₁₂ − c₂₁ = π_P (SK − KS) 1,

where π_P holds the positive occupations. Let e and c denote emission and capture rates. Rows of G sum to zero, so S1 = −(c_f, c_s). Stationarity gives π_P S = −(π₁e_f, π₁′e_s). Therefore

c₁₂ − c₂₁ = −K_f(π₁e_f − π₂′c_f) + K_s(π₂c_s − π₁′e_s) = J(K_s − K_f),

because both brackets equal J. The leading short-time signal needs circulation and also two modes with different products K.

Here K_f = 240000 s⁻² and K_s = 2400 s⁻², so T starts negative for t₂ > t₁. On a grid of gaps up to 20 ms, its largest magnitude occurs at 2.0 and 15.5 ms, where T/Δ³ = −6.55 × 10⁻³, or T = −52.4 nA³. The short-time law no longer applies there: it would give about −0.44 for T/Δ³.

A simulated noise-free record of 1500 s, sampled every 0.5 ms, gives T/Δ³ = (−6.55 ± 0.13) × 10⁻³. Agreement closer than the standard error is chance. At these gaps, known beforehand, roughly 15 s of such a record would resolve T at five standard errors; the scatter within the simulated record fixes this time only to about 15%. Amplifier noise would lengthen this. The estimate assumes that the current is first measured from its neutral level. In a finite record the terms with fewer than three factors of x cancel only up to contributions from the ends, and with an offset of 1000 nA these would swamp T in so short a record.

**When the whole record is reversible**

A zero T does not prove equilibrium either. Suppose the low level contains a single hidden state. Every high period then begins from that same state, so its duration is independent of the past, and the low periods are independent too. A sequence of independent alternating durations has the same statistics backwards. No test of time ordering can detect the cycle.

The same argument covers a strictly one-way cycle 1→2′→2→1′→1, since each level is always entered through the same state. Driving a cycle harder can thus hide its direction.

The shape of the dwell distribution may still betray it. Under detailed balance, the flux entering state i of a level is π_i r_i, where r_i is the rate of leaving the level from i. With S now the rate block of that level, the density of dwell time u is proportional to

Σ_ij π_i r_i [exp(Su)]_ij r_j.

Detailed balance makes √π_i S_ij/√π_j symmetric. Expanding in its eigenvectors turns the density into a sum of decaying exponentials with squared, hence non-negative, coefficients. If p_n is the normalized weight of decay rate λ_n, then

⟨u²⟩ = 2 Σ p_n/λ_n² ≥ 2 (Σ p_n/λ_n)² = 2⟨u⟩².

The variance divided by the squared mean is therefore at least 1. A three-state ring with one low and two high states, forward rates of 100 s⁻¹ and backward rates of 1 s⁻¹, circulates at 33 s⁻¹ and gives 0.515 for the high level. That value excludes detailed balance. A value above 1 would decide nothing: the driven defect above gives 4.97 for its high level.

The bound requires well-resolved dwell times. Take an equilibrium trap with one state per level, sampled at regular intervals. The number of samples in a dwell is then geometrically distributed, and the ratio is 1 − p, where p is the chance of finding the other level at the next sample. With switching rates of 100 and 300 s⁻¹ and samples every 0.5 ms, the level left at 300 s⁻¹ gives 0.86, although nothing is driven.

**More than two levels**

With three levels x₁, x₂, x₃, stationarity allows P(1,2) − P(2,1) = P(2,3) − P(3,2) = P(3,1) − P(1,3) = A(t). Summing x_i²x_j − x_ix_j² over the pairs gives

D = A(t) (x₁ − x₂)(x₂ − x₃)(x₁ − x₃).

If state 2′ carries 1 nA less than state 2, the example has levels 1000, 1019 and 1020 nA. The product of differences is −380 nA³, and the largest D for lags up to 40 ms is −7.4 nA³.

Two traps that influence each other's rates can also give a signal. Let the pair run one way through current steps 0, 20, 32, 12 and back to 0 nA, with successive rates 100, 200, 50 and 50 s⁻¹. The initial slope of D is J times the sum of x_i²x_j − x_ix_j² over the four jumps. Those from or to zero vanish, and the other two give −7680 and +7680 nA³. The slope is zero, yet D later reaches 289 nA³.

**What a real measurement changes**

Steps of a few percent and switching times of milliseconds are within the rough range of telegraph noise in small transistors. Comparable exchange with gate and channel is a special choice, requiring an oxide thin enough for both. A trap exchanging electrons with a channel in equilibrium alone would have J = 0 and T = 0.

Drift breaks stationarity. If the defect was in state 1 when the bias was switched on 10 ms earlier, the mean rises from 1009.0439 to 1009.1180 nA over the next 1 ms. Then D = 1000 × 1020 × (−0.0741) ≈ −7.56 × 10⁴ nA³. Measuring current from the midpoint, 1010 nA, replaces ab by −100 nA² and D by +7.4 nA³. A shift of origin leaves a stationary D unchanged, so dependence on the origin can reveal drift when D is averaged over many repeated switch-ons at a fixed delay. A time average over a single record is different: there the dependence comes only from currents within one lag of the two ends. For raw currents, a 1 ms lag and a 15 s record, it can reach about 1000 × 1020 × 20 × (1 ms/15 s) = 1360 nA³, whether or not the occupations drift. A clearly larger value would mean that the current does not keep to two fixed levels.

Finite bandwidth creates intermediate currents. Consider a one-pole filter of rate g, which averages past currents with weight g exp(−gs). For an equilibrium two-state trap with relaxation rate k, let δ = I − ⟨I⟩ and let μ₃ be its third moment. Two levels imply δ² = σ² + qδ, where σ² is the variance and qσ² = μ₃. Applying this at the middle of three times gives a correlation μ₃ exp[−k(last − first)]. Take lags much longer than 1/g, let r = k/g < 1, and average over the independent filter delays s. In the first correlation of D, the last time is t − s and the first time is minus the larger of two delays. The averages of exp(ks) and of exp(−k × larger delay) are 1/(1−r) and 2/[(1+r)(2+r)]. In the second correlation, the first time is −s and the last time is t minus the smaller of two delays. The averages of exp(−ks) and of exp(k × smaller delay) are 1/(1+r) and 2/(2−r). Subtraction gives

D = μ₃e^(−kt) · [2/(1+r)] · {1/[(1−r)(2+r)] − 1/(2−r)}
  = μ₃e^(−kt) · 2r²/[(1−r²)(4−r²)] ≈ μ₃e^(−kt) r²/2.

Thus even equilibrium gives a nonzero D unless μ₃ = 0, that is, unless the two levels are equally occupied. With a 12 nA step, the upper level entered at 100 s⁻¹ and left at 300 s⁻¹, r = 0.10 and t = 7.5 ms, it is 0.041 nA³; exchanging the rates reverses the sign. At shorter lags it is larger, with a peak of 0.46 nA³ near 1.1 ms.

For the driven defect the effect is of first order in 1/g. The two filtered factors at equal time sample instants separated on average by 1/g, which turns D into a three-time test:

D ≈ (1/g) ∂T(t₁,t)/∂t₁ at t₁ = 0.

The mean changes in the long gap are the same in both correlations and cancel. The largest D is −10.2 nA³ at 1 kHz bandwidth and −1.19 nA³ at 10 kHz. This is a fall by a factor of 8.6, where the first-order law alone would give ten. Filtering can therefore expose the cycle, but a nonzero D must first be separated from the equilibrium filter effect and from drift.

For a clean, finely sampled two-level record, T at unequal gaps and the dwell distributions can both test detailed balance. Either may reject it; neither, by passing, establishes it. The remaining values are in the numerical output.

Calculated quantities

```
temperature 300 K, kT = 0.02585 eV
gate-channel Fermi level difference = 1.00 eV
ionization energy: fast 0.60 eV, slow 0.40 eV
energy of 1' above 1 = 0.10 eV
fast mode: emission 400 /s, capture 600 /s
slow mode: emission 40 /s, capture 60 /s
relaxation 2'->2 50 /s, 1'->1 40 /s
reverse relaxation 2->2' 1.045 /s, 1->1' 0.836 /s
occupations of 1, 1', 2', 2 = 0.2950 0.2259 0.1820 0.2971
current levels 1000 and 1020 nA, mean 1009.582 nA
circulation J = 8.790 cycles/s, affinity = 7.736 kT
electrons passed to gate = 127.03 /s
total entropy production = 4913.7 k_B/s
entropy production of structural cycle = 68.00 k_B/s
lag for two-time values = 1.0 ms
<I(0)^2 I(t)> = 1029256912.25 nA^3
<I(0) I(t)^2> = 1029256912.25 nA^3
P(low,high) = 0.084599, P(high,low) = 0.084599
K_fast = 240000 /s^2, K_slow = 2400 /s^2
largest T: gaps 2.0 and 15.5 ms
T/step^3 = -6.5477e-03, T = -52.382 nA^3
zero-bias defect: |T|/step^3 = 0e+00
four-time word asymmetry, four-state defect = 3.735e-03
three-state ring: rates 100 /s forward, 1 /s backward
three-state ring: J = 33.00 /s, word asymmetry = 6e-17
three-state ring: squared dwell variation = 0.5149
smallest of 200 equilibrium models = 1.0084
second trap: step 12 nA, rates 100 and 300 /s
coupled pair ring rates = 100 200 50 50 /s
coupled pair steps 20 and 12 nA, J = 18.18 /s
coupled pair: largest D = 289.00 nA^3
2' lower by 1 nA: largest D = -7.445 nA^3
filter 1 kHz: largest D = -10.2092 nA^3
filter 10 kHz: largest D = -1.19244 nA^3
filtered equilibrium trap, k/g = 0.10, t = 7.5 ms:
  D = 0.04084 nA^3, short form 0.04033 nA^3
drift 10 ms after switch-on: means 1009.0439, 1009.1180 nA
drift D, raw current = -75577.0 nA^3
drift D, current from midpoint = 7.410 nA^3
simulated record = 1500 s, sampling 0.5 ms
record D at 1.0 ms lag = 0.000e+00 nA^3
record T/step^3 = -6.548e-03 +- 1.3e-04
record time for five standard errors = 14 s
```
